# Blanc's law and the mixture-averaged diffusion coefficient

**Student:** I want the diffusion coefficient of $\mathrm{CH_3}$ in a mixture of $\mathrm{H_2}$ and $\mathrm{CH_4}$. I have one binary coefficient for each partner gas. Why not average them by mole fraction?

**Lecturer:** Let the transport equations decide. The premises are these: a dilute neutral gas, uniform temperature $T$ and pressure $p$, no body forces, no thermal diffusion, and gradients that are weak over a mean free path. Chapman–Enskog theory then gives the Stefan–Maxwell equations,
$$\nabla x_i=\sum_{j\neq i}\frac{x_i x_j}{D_{ij}}\,(\mathbf u_j-\mathbf u_i).\tag{1}$$
Here $x_i$ is the mole fraction and $\mathbf u_i$ the mean velocity of species $i$, and $D_{ij}=D_{ji}$ is the binary coefficient at the total number density $n=p/k_BT$. I use its first approximation, which depends on $T$, $n$ and the pair, but not on composition. The number flux in the laboratory frame is $\mathbf N_i=n x_i\mathbf u_i$.

**Student:** Equation (1) contains everybody's velocity. Fick's law contains one gradient. Something has to be given up.

**Lecturer:** Yes, and here it is: let all species other than $i$ share one velocity $\mathbf u$. Then $\mathbf u_j-\mathbf u_i=-(\mathbf u_i-\mathbf u)$ comes out of the sum:
$$\nabla x_i=-x_i(\mathbf u_i-\mathbf u)\,S_i,\qquad S_i=\sum_{j\ne i}\frac{x_j}{D_{ij}}.\tag{2}$$
Multiply by $n$ and divide by $S_i$:
$$\mathbf N_i-n x_i\mathbf u=-\frac{n}{S_i}\nabla x_i.\tag{3}$$
Stagnant partners are the case $\mathbf u=0$.

**Student:** So the coefficient is $1/S_i$. But I have also seen $(1-x_i)/S_i$. Which one is wrong?

**Lecturer:** Neither. They belong to different fluxes. Equation (3) measures the flux relative to the partners. Now measure it relative to the molar-average velocity
$$\mathbf v^*=\sum_k x_k\mathbf u_k=x_i\mathbf u_i+(1-x_i)\mathbf u.$$
Subtraction gives $\mathbf u_i-\mathbf v^*=(1-x_i)(\mathbf u_i-\mathbf u)$. With (3), the diffusive flux $\mathbf J_i^*=n x_i(\mathbf u_i-\mathbf v^*)$ is therefore
$$\mathbf J_i^*=-nD_i\nabla x_i,\qquad \boxed{D_i=\frac{1-x_i}{\sum_{j\neq i}x_j/D_{ij}}}\tag{4}$$
This is the mixture-averaged coefficient.

**Student:** Even with stagnant partners, then, $\mathbf J_i^*$ is not the flux arriving at a wall?

**Lecturer:** Right. With $\mathbf u=0$ the laboratory flux is $\mathbf N_i=\mathbf J_i^*/(1-x_i)$, because the motion of species $i$ itself contributes to $\mathbf v^*$.

**Student:** The factor $1-x_i$ still looks like a patch.

**Lecturer:** Write the partners' composition without species $i$: $y_j=x_j/(1-x_i)$, so that $\sum_{j\ne i}y_j=1$. Put $x_j=(1-x_i)y_j$ into (4) and the factor cancels:
$$\frac1{D_i}=\sum_{j\ne i}\frac{y_j}{D_{ij}}.\tag{5}$$
The numerator in (4) normalises the weights. For a trace species $x_i\to0$, so $y_j\to x_j$, and we get Blanc's law:
$$\boxed{\frac1{D_i}=\sum_{j\neq i}\frac{x_j}{D_{ij}}}\tag{6}$$

**Student:** You assumed the common velocity. In my reactor the diffusing radical drags on hydrogen and methane differently. Why should they keep moving together?

**Lecturer:** For a trace species we can derive what is needed. Call the two background gases $j$ and $k$, and take components along one direction. Let $x_i=\varepsilon\xi$, $\nabla x_i=\varepsilon a$ and $\nabla x_j=\varepsilon b$, with $\xi,a,b$ fixed as $\varepsilon\to0$. This says that the background is uniform apart from changes of the order of the trace fraction. Define
$$q=x_i(u_i-u_j),\qquad w=u_k-u_j.$$
Equation (1) for species $i$ and for species $j$ becomes
$$\varepsilon a=-S_i\,q+\frac{\varepsilon\xi\,x_k}{D_{ik}}\,w,\qquad
\varepsilon b=\frac{x_j}{D_{ij}}\,q+\frac{x_jx_k}{D_{jk}}\,w.\tag{7}$$
At $\varepsilon=0$ the determinant of this linear system is $-S_i x_jx_k/D_{jk}$, which is nonzero when both background gases are present. The left sides are of order $\varepsilon$, so $q$ and $w$ are too. The drag you worry about enters the first equation as $\varepsilon w$, which is of order $\varepsilon^2$. Dividing by $\varepsilon$ and taking the limit leaves
$$\frac{q}{\varepsilon}\to-\frac{a}{S_i}.$$

**Student:** That is a flux relative to gas $j$. Blanc's law in your form used $\mathbf v^*$.

**Lecturer:** The difference also drops out. Along our direction $v^*-u_j=x_kw+q$, which is of order $\varepsilon$. Multiplied by $x_i$, it changes the flux at order $\varepsilon^2$. So (6) holds to leading order in the trace fraction without assuming a common background velocity.

**Student:** Back to my mole-fraction average. How far off is it?

**Lecturer:** For two background gases with fractions $y_j+y_k=1$, put (5) over a common denominator and subtract:
$$y_jD_{ij}+y_kD_{ik}-D_i=\frac{y_jy_k\,(D_{ij}-D_{ik})^2}{y_kD_{ij}+y_jD_{ik}}.\tag{8}$$
The right side is positive unless the two coefficients coincide or one gas is absent. Your average is then too large. In (2) the drags add, and each drag is proportional to $x_j/D_{ij}$. Hence the reciprocals are averaged.

**Student:** Now give me numbers for $\mathrm{CH_3}$. Where do the binary coefficients come from?

**Lecturer:** From a rigid-sphere model. Its first Chapman–Enskog approximation is
$$D_{ij}=\frac{3}{8n d_{ij}^2}\sqrt{\frac{k_BT}{2\pi\mu_{ij}}},\qquad d_{ij}=\frac{d_i+d_j}{2},\qquad \mu_{ij}=\frac{m_im_j}{m_i+m_j}.\tag{9}$$
I assume diameters of 0.38 nm for $\mathrm{CH_3}$, 0.38 nm for $\mathrm{CH_4}$ and 0.28 nm for $\mathrm{H_2}$. The masses are 15.035, 16.043 and 2.016 amu in the same order. Take $T=$ 1000 K and $p=$ 3000 Pa, with a background that contains a fraction 0.2 of methane and the rest hydrogen. The results belong to this model:

| Quantity | Value in cm²/s |
|---|---|
| $D$ for $\mathrm{CH_3}$–$\mathrm{H_2}$ | 137 |
| $D$ for $\mathrm{CH_3}$–$\mathrm{CH_4}$ | 49.3 |
| $D_i$ from (5) | 101 |
| mole-fraction average | 119 |

Methane supplies a fraction 0.409 of the sum in (5), more than its fraction of the background.

**Student:** And the flux to a surface?

**Lecturer:** Consider a plane layer of thickness $L=$ 5 mm in steady state, without gas-phase reactions. At $z=0$ the $\mathrm{CH_3}$ fraction is $x_0=$ 0.001 and the background has the composition above. The model wall at $z=L$ holds $x_i=0$ and returns nothing to the gas, and the background gases are stagnant. To leading order in $x_0$, the flux is
$$N_i=\frac{nD_ix_0}{L},\tag{10}$$
which gives 4.39 × 10¹⁶ radicals per cm² per second.

**Student:** Stagnant gases still have gradients in (1). Did you check that they do not spoil (10)?

**Lecturer:** We can solve the layer without the trace approximation. With $u_j=0$, equation (1) for a background gas reads $dx_j/dz=x_jN_i/(nD_{ij})$. In steady state $N_i$ is constant, so
$$x_j(z)=(1-x_0)\,y_j\,e^{N_iz/(nD_{ij})},$$
where $y_j$ is the background composition at $z=0$. At the wall the background fractions must sum to one:
$$(1-x_0)\sum_{j\ne i}y_j\,e^{N_iL/(nD_{ij})}=1.\tag{11}$$
The left side rises with $N_i$ from $1-x_0$, so there is one positive root, and it tends to zero with $x_0$. Expanding to first order gives $(N_iL/n)\sum_{j\ne i} y_j/D_{ij}=x_0$, which is (10). For our numbers, the root of (11) differs from (10) by a relative amount of 3.6 × 10⁻⁴.

**Student:** And the weak-gradient premise?

**Lecturer:** The mean relative speed of $\mathrm{CH_3}$ and any partner exceeds the mean speed of $\mathrm{CH_3}$, since $\mu_{ij}<m_i$. Hydrogen is the partner with the smallest $d_{ij}$ here. The mean free path of $\mathrm{CH_3}$ is therefore below $1/(\pi n d_{ij}^2)$ for the hydrogen pair, which is 13.5 µm and less than one hundredth of $L$. Within the stated model, the coefficient to use is $D_i=$ 101 cm²/s.